Dear Ruth,

An antiphase boundary in a $(2\times1)$ phase displaces the superstructure by one substrate spacing $a$, which is half of the superstructure period. The displacement reverses the sign of the half-order amplitude and leaves the integer-order amplitude as it was. The six problems below turn this sign into spot positions and spot widths. The last two apply the result to the dimer vacancy lines of Si(100)-$(2\times n)$.

These conventions and premises hold throughout. The component of the scattering vector parallel to the surface is $q$, with the factor $2\pi$ included, so integer-order spots lie at $q=2\pi h/a$ with integer $h$. Widths are full widths at half maximum of the intensity, measured in $q$. Each scatterer scatters once and with the same factor $f(q)$, the scatterers sit on rigid lattice sites, and the illumination is coherent over the whole sample. All intensities are divided by $|f(q)|^2$.

\subsection*{Problem 1. From walls to signs}

A chain has $J$ sites at $x_j=ja$. Inside a $(2\times1)$ domain every second site carries a scatterer. Write the amplitude so that the walls enter through a sign, and find which spots that sign can affect.

\paragraph{Solution.} Give each site a sign $s_j=\pm1$ that is constant within a domain, and write the occupation as
\begin{equation}
c_j=\tfrac12\left[1+(-1)^j s_j\right].
\end{equation}
For $s_j=+1$ the even sites are occupied, and for $s_j=-1$ the odd ones are. A wall is a bond across which $s_j$ changes sign. The two sites at such a bond have equal occupation. If both are occupied, neighbouring scatterers are $a$ apart, and I call the wall light. If both are empty and no other wall is adjacent, the neighbours are $3a$ apart, and I call the wall heavy.

Since $(-1)^j=e^{i\pi j}$, the amplitude splits into two sums:
\begin{equation}
\sum_j c_j e^{-iqja}=\tfrac12\left[D(q)+B(k)\right],\qquad k=q-\frac{\pi}{a},
\end{equation}
\begin{equation}
D(q)=\sum_{j=0}^{J-1}e^{-iqja},\qquad B(k)=\sum_{j=0}^{J-1}s_j e^{-ikja}.
\end{equation}
The first sum contains no sign. It gives
\begin{equation}
|D(q)|^2=\frac{\sin^2(Jqa/2)}{\sin^2(qa/2)},
\end{equation}
with peaks of height $J^2$ at the integer orders and first zeros at a distance $2\pi/(Ja)$ from each peak. The walls therefore act through $B(k)$. Without walls $B$ peaks at $k=0$, which is the half-order position $q=\pi/a$.

\subsection*{Problem 2. Regular walls}

Walls now follow each other at the constant distance $P=Ma$ with odd $M$. Show that $M=2N+1$ for heavy walls and $M=2N-1$ for light walls, where $N$ is the number of scatterers per period. Find the spots next to $q=\pi/a$ and their intensities.

\paragraph{Solution.} Moving on by $M$ sites reverses $s_j$, and it also reverses $(-1)^j$ because $M$ is odd. The product is unchanged, so the occupation has the period $P$. Within one period occupied and empty sites alternate. If the period begins and ends with an empty site, the walls are heavy and $N=(M-1)/2$. If it begins and ends with an occupied site, they are light and $N=(M+1)/2$. Hence
\begin{equation}
P=(2N+1)a\ \text{(heavy)},\qquad P=(2N-1)a\ \text{(light)}.
\end{equation}

A long chain of period $P$ has sharp spots at $q=2\pi m/P$ with integer $m$. The integer order $2\pi h/a$ corresponds to $m=hM$, an integer, so this spot stays in place and stays sharp. The half order $\pi/a$ would need $m=M/2$, which is no integer. The two nearest spots have $m=(M\pm1)/2$:
\begin{equation}
q_\pm=\frac{\pi}{a}\pm\frac{\pi}{P},\qquad q_+-q_-=\frac{2\pi}{P}.
\end{equation}
The half-order spot is replaced by a pair that is centred on the old position and separated by $2\pi/P$.

The $N$ scatterers of one period are $2a$ apart, so their structure factor obeys
\begin{equation}
|F(q)|^2=\frac{\sin^2(Nqa)}{\sin^2(qa)}.
\end{equation}
At $q_\pm$ one has $qa=\pi\pm\pi/M$. With $N=(M\mp1)/2$ for heavy and light walls, $\sin^2(N\pi/M)=\cos^2(\pi/2M)$. The denominator is $\sin^2(\pi/M)=4\sin^2(\pi/2M)\cos^2(\pi/2M)$. Therefore
\begin{equation}
|F(q_\pm)|^2=\frac{1}{4\sin^2(\pi/2M)}
\end{equation}
for both members of the pair and for both kinds of wall. The splitting is symmetric in intensity as well as in position.

A chain of $J$ sites contains $J/M$ periods and has the peak intensity $(J/M)^2|F|^2$. The chain without walls has $(J/2)^2$ at the half order. The ratio is
\begin{equation}
R=\frac{1}{M^2\sin^2(\pi/2M)}\ \longrightarrow\ \frac{4}{\pi^2}\qquad(M\to\infty).
\end{equation}
For a model chain with the assumed spacing $a=$ 0.4 nm and $N=$ 5, heavy walls give a separation of 1.43 nm$^{-1}$ and $R=$ 0.408. Light walls give 1.75 nm$^{-1}$ and $R=$ 0.409. The limit of $R$ is 0.405.

\subsection*{Problem 3. Random walls and the sign correlation}

Each bond now carries a wall with probability $p$, independently of all other bonds, and the two overall signs of the chain are equally likely. Find the mean wall spacing $L$ and the average of $s_j s_{j+\nu}$.

\paragraph{Solution.} Starting from one wall, the next one sits $m$ bonds further on if $m-1$ bonds are free and the following bond carries a wall. The mean distance is
\begin{equation}
L=a\sum_{m=1}^{\infty}m\,p(1-p)^{m-1}=\frac{a}{p}.
\end{equation}
Between the sites $j$ and $j+\nu$, with $\nu\ge0$, lie $\nu$ bonds. Each contributes the factor $-1$ with probability $p$ and $+1$ with probability $1-p$, so its mean factor is $1-2p$. Independent factors have a mean product equal to the product of their means. With the same argument for negative $\nu$,
\begin{equation}
\langle s_j s_{j+\nu}\rangle=r^{|\nu|},\qquad r=1-2p=1-\frac{2a}{L}.
\end{equation}
A wall does more than remove a contribution to the correlation: it replaces $+1$ by $-1$. For $p\to0$ at fixed distance $x=\nu a$ and fixed $L$, the correlation becomes $e^{-2|x|/L}$, which decays over the length $L/2$.

\subsection*{Problem 4. The line shape}

Derive the intensity profile of the half-order spot for random walls, its width, and the form it takes for $L\gg a$. Show that the integer-order spots stay sharp.

\paragraph{Solution.} The mean of every $s_j$ is zero, so the cross term between $D$ and $B$ averages to zero and
\begin{equation}
\langle I\rangle=\tfrac14\left[|D(q)|^2+\langle|B(k)|^2\rangle\right].
\end{equation}
For $0<p<1$ and $J\to\infty$ the second term per site is a sum of two geometric series:
\begin{equation}
S(k)=\sum_{\nu=-\infty}^{\infty}r^{|\nu|}e^{-i\nu ka}=\frac{1-r^2}{1-2r\cos ka+r^2}.
\end{equation}
Inserting $r=1-2p$ and $\cos ka=1-2\sin^2(ka/2)$ gives
\begin{equation}
S(k)=\frac{p(1-p)}{p^2+(1-2p)\sin^2(ka/2)}.
\end{equation}
For $p<1/2$ the maximum lies at $k=0$, so random walls broaden the half-order spot without moving it. The profile falls to half its maximum when the two terms of the denominator are equal. The width is
\begin{equation}
\Delta q=\frac4a\arcsin\frac{p}{\sqrt{1-2p}},
\end{equation}
provided that $p\le\sqrt2-1$, so that the arcsine is real. For larger $p$ below $1/2$ the profile never falls to half its maximum.

Now let $a/L=p\to0$ at fixed $kL$. Then $\sin^2(ka/2)\to k^2a^2/4$, and
\begin{equation}
S(k)\ \to\ \frac{L}{a}\,\frac{1}{1+(kL/2)^2},\qquad \Delta q\ \to\ \frac4L .
\end{equation}
This is a Lorentzian. Its half width $2/L$ is the inverse of the decay length found in Problem 3.

At an integer order $k$ is an odd multiple of $\pi/a$, and $S=p/(1-p)$ is finite. The sharp term $|D|^2/J$ equals $J$ there. The diffuse part per site thus becomes vanishingly small beside the peak as $J\to\infty$, and the width of the peak remains the one set by the size of the sample.

\subsection*{Problem 5. Vacancy lines on Si(100)-$(2\times n)$}

Take a model surface with the geometry of Si(100)-$(2\times n)$. Dimer rows run along $y$ and are $2a$ apart along $x$. Dimers within a row are $a$ apart, and every $n$th dimer is missing. The vacancies of neighbouring rows line up along $x$ and cut the surface into blocks. Crossing a vacancy line, the rows may continue straight on, or all of them may be displaced by $a$ along $x$. In the second case the line is also an antiphase boundary. Where are the spots if no line carries the displacement, and where if every line does?

\paragraph{Solution.} Let $R$ number the rows, $b$ the blocks and $l=0,\dots,n-2$ the dimers of a row within a block. A dimer sits at
\begin{equation}
x=2aR+au_b,\qquad y=(nb+l)a,\qquad u_b\in\{0,1\}.
\end{equation}
For many rows the sum over $R$ is sharp at $q_x=\pi h'/a$ with integer $h'$. The displacement contributes the factor $e^{-iq_xau_b}=(-1)^{h'u_b}$.

For even $h'$, the integer-order columns, this factor is 1. The blocks then repeat with the period $na$, and sharp spots appear at $q_y=2\pi m/(na)$ whatever the lines do to the rows.

For odd $h'$, the half-order columns, the factor is a sign $s_b=\pm1$. The amplitude per row is
\begin{equation}
G(q_y)\sum_b s_b e^{-iq_ynab},\qquad |G(q_y)|^2=\frac{\sin^2[(n-1)q_ya/2]}{\sin^2(q_ya/2)} .
\end{equation}
The sum over $b$ is the sum $B$ of Problem 1 with $a$ replaced by $na$.

If no line carries the displacement, all $s_b$ are equal and the half-order columns have spots at $q_y=2\pi m/(na)$. The central spot $q_y=0$ is not split. A missing dimer by itself is no antiphase boundary.

If every line carries it, $s_b=(-1)^b$ and the spots move to
\begin{equation}
q_y=\frac{2\pi}{na}\left(m+\tfrac12\right).
\end{equation}
The central spot is replaced by a pair at $\pm\pi/(na)$ with the separation $2\pi/(na)$. This is $2\pi$ divided by the wall spacing, as in Problem 2. The displacement is now parallel to the wall, so the repeat distance along $y$ at fixed $x$ is $2na$, twice the wall spacing.

For even $n$, the spacing between neighbouring spots is $2\pi/(na)$ in both cases and cannot tell them apart. The comparison of columns can. Without displacement the spots of the half-order column lie at the same $q_y$ as those of the integer-order column. With displacement they lie midway between them.

The intensities follow from $|G|^2$. Without displacement it is $(n-1)^2$ at $q_y=0$ and 1 at the other $n-1$ spots of one period $2\pi/a$. With displacement it is $\cot^2[\pi(2m+1)/(2n)]$. For $n=$ 8:
\begin{center}
\begin{tabular}{lcc}
$q_y$ in units of $2\pi/(na)$ & no displacement & every line displaces\\
$0$ & 49 & no spot\\
$\pm1/2$ & no spot & 25.3\\
$\pm1$ & 1 & no spot\\
$\pm3/2$ & no spot & 2.24
\end{tabular}
\end{center}
The sum over one period $2\pi/a$ is $n(n-1)$ in both cases. The reason is that $|G|^2$ contains $n-1$ diagonal terms, while its cross terms have $|l-l'|<n$ and cancel in a sum over $n$ equidistant values of $q_y$.

\subsection*{Problem 6. Reading the wall spacing from a width}

Each vacancy line now carries the displacement independently with probability $w$. On the model surface of Problem 5, with $n=$ 8 and the assumed $a=$ 0.4 nm, the spot at $q_x=\pi/a$, $q_y=0$ has a made-up width of $W=$ 0.08 nm$^{-1}$ along $q_y$. The instrumental width has been removed and the profile divided by $|G|^2$. Find the mean spacing $L$ of the lines that displace the rows.

\paragraph{Solution.} Problem 4 applies with $a\to na$ and $p\to w$. The profile is
\begin{equation}
S_w(q_y)=\frac{w(1-w)}{w^2+(1-2w)\sin^2(naq_y/2)},\qquad L=\frac{na}{w},
\end{equation}
and the width obeys
\begin{equation}
\sigma\equiv\sin\frac{naW}{4}=\frac{w}{\sqrt{1-2w}} .
\end{equation}
Squaring gives $w^2+2\sigma^2w-\sigma^2=0$, with the positive root $w=\sigma\left(\sqrt{1+\sigma^2}-\sigma\right)$. Its reciprocal is $1/w=1+\sqrt{1+1/\sigma^2}$, so that
\begin{equation}
L=na\left[1+\sqrt{1+\frac{1}{\sin^2(naW/4)}}\,\right].
\end{equation}
For $naW\to0$ the difference $L-4/W$ tends to $na$. The rule $L=4/W$ then falls short by one block length, because walls can sit on vacancy lines alone. The condition $L\gg a$ of Problem 4 here becomes $L\gg na$, or $w\ll1$.

The reading gives $w=$ 0.0600 and $L=$ 53.3 nm, whereas $4/W$ is 50 nm. On average one vacancy line in 16.7 displaces the rows. The separation $2\pi/(na)$ of neighbouring spots is 1.96 nm$^{-1}$, more than ten times the width, so the spots are resolved.

The same reading can belong to a spot midway between the positions of the integer-order column. Replacing $w$ by $1-w$ reverses the sign of $1-2w$ and shifts the profile by $\pi/(na)$ without changing its shape. The width then yields the mean spacing of the lines that do \emph{not} displace the rows, by the same formula. At $w=1/2$ the profile is $S_w=1$ for every $q_y$: the half-order spots have merged into a streak of intensity $|G|^2$ per block, while the spots of the integer-order columns are as sharp as before.